\textbf{Lecturer.} These readings are made up for the exercise and rounded as data are. A small, uniform bar of n-GaAs at $4.2$ K carries a field of $4$ V/cm, below impurity breakdown. It holds $N_0$ conduction electrons on average. Once thermal and amplifier noise are subtracted, its current noise has a low-frequency plateau and falls to half of it at $f_c$. The plateau divided by the squared mean current is $R$:
\begin{equation}
N_0=420\pm12,\qquad f_c=(3.1\pm0.1)\ \mathrm{MHz},\qquad R=(2.6\pm0.1)\ \mathrm{ns}.
\end{equation}
The errors are independent standard errors. Spectra are one-sided, per hertz, so $R$ is a time. Electrons are generated at the rate $g=a+bN$, thermal plus impact ionisation, and captured at the rate $r=cN$. Find $a$, $b$ and $c$.

\textbf{Student.} You measured current, and the model speaks of number.

\textbf{Lecturer.} Take the voltage and the mobility as constant. Then $I\propto N$, and $R=S_N(0)/N_0^2$. Take also every electron that leaves through one contact as replaced through the other, so that $g$ and $r$ alone change $N$.

\textbf{Student.} Then $f_c$ gives the capture rate $c$ straight away.

\textbf{Lecturer.} Average the rates:
\begin{equation}
\frac{d\langle N\rangle}{dt}=a-(c-b)\langle N\rangle .
\end{equation}
For $b<c$ this gives $N_0=a/(c-b)$, and a deviation from $N_0$ decays on average with $\tau=1/(c-b)$. The impact ionisation rate $bN$ rises with $N$ and offsets part of the extra capture after an upward deviation, so the corner contains $c-b$ and not $c$. The autocovariance is $\sigma^2e^{-|t|/\tau}$, where $\sigma^2$ is the variance of $N$, hence
\begin{equation}
S_N(f)=4\int_0^\infty \sigma^2e^{-t/\tau}\cos(2\pi ft)\,dt=\frac{4\sigma^2\tau}{1+(2\pi f\tau)^2},
\qquad f_c=\frac{1}{2\pi\tau}.
\end{equation}

\textbf{Student.} Ionisation events are random, so $N$ is Poissonian and $\sigma^2=N_0$. The plateau must be $4\tau/N_0$.

\textbf{Lecturer.} That is $0.489$ ns, and the reading is $2.6$ ns. Your step fails because the generation rate depends on $N$: an upward fluctuation raises it. In the stationary state the flow from $N$ to $N+1$ balances the flow back,
\begin{equation}
(a+bN)\,p_N=c(N+1)\,p_{N+1}.
\end{equation}
With $k=a/b$ and $q=b/c<1$, iteration and the binomial series for the norm give the negative binomial distribution
\begin{equation}
p_N=(1-q)^k\,\frac{\Gamma(k+N)}{\Gamma(k)\,N!}\,q^N .
\end{equation}
Its generating function is
\begin{equation}
G(z)=\sum_N p_Nz^N=\left(\frac{1-q}{1-qz}\right)^k .
\end{equation}
The derivatives at $z=1$ yield $N_0=kq/(1-q)$ and $\sigma^2=kq/(1-q)^2$. The Fano factor is therefore
\begin{equation}
F=\frac{\sigma^2}{N_0}=\frac{1}{1-b/c},
\qquad
R=\frac{4F\tau}{N_0}=\frac{4c}{a(c-b)} .
\end{equation}
For $b>0$ this $F$ exceeds 1, so the statistics are super-Poissonian.

\textbf{Student.} So I invert. The corner gives $\tau$, the plateau then gives $F$, and $c=F/\tau$:
\begin{equation}
a=2\pi f_cN_0,\qquad
F=\frac{\pi}{2}f_cRN_0,\qquad
c=\pi^2f_c^2RN_0,\qquad
b=c-2\pi f_c .
\end{equation}
I find $\tau=51.3$ ns, $F=5.32$, $a=8.18\ \mathrm{ns^{-1}}$, $b=0.0841\ \mathrm{ns^{-1}}$ and $c=0.104\ \mathrm{ns^{-1}}$. But three readings for three unknowns leave no equation over as a check.

\textbf{Lecturer.} Correct. A second field would supply one. If the field changes $b$ alone, $f_cN_0$ must repeat because it fixes $a$, and $f_c^2RN_0$ must repeat because it fixes $c$. Now carry the errors through.

\textbf{Student.} Let $\delta_N$, $\delta_R$ and $\delta_f$ be the relative errors of the readings. To first order
\begin{equation}
\frac{\delta a}{a}=\delta_N+\delta_f,\qquad
\frac{\delta c}{c}=\delta_N+\delta_R+2\delta_f,
\end{equation}
\begin{equation}
\delta b=c\,(\delta_N+\delta_R)+\left(2c-\frac1\tau\right)\delta_f .
\end{equation}
The readings are independent, so I add the separate terms in quadrature:
\begin{equation}
a=(8.2\pm0.4)\ \mathrm{ns^{-1}},
\end{equation}
\begin{equation}
b=(0.084\pm0.008)\ \mathrm{ns^{-1}},\qquad
c=(0.104\pm0.008)\ \mathrm{ns^{-1}} .
\end{equation}
That ruins the interesting quantity. The margin to breakdown is $c-b$, and combining these two errors in quadrature gives it an error of $0.011\ \mathrm{ns^{-1}}$.

\textbf{Lecturer.} You have treated $b$ and $c$ as independent, but they come from the same readings. Subtract the errors before squaring. The terms in $\delta_N$ and $\delta_R$ cancel, and $\delta(c-b)=\delta_f/\tau$:
\begin{equation}
c-b=(0.0195\pm0.0006)\ \mathrm{ns^{-1}} .
\end{equation}
Your error was more than ten times too large. The ratio follows from $b/c=1-1/F$:
\begin{equation}
\delta\!\left(\frac bc\right)=\frac{\delta_N+\delta_R+\delta_f}{F},\qquad
\frac bc=0.812\pm0.011 .
\end{equation}

\textbf{Student.} Then I object to the model itself. Raise the field until $b=c$, and $R=4c/[a(c-b)]$ diverges. A finite bar cannot do that.

\textbf{Lecturer.} It cannot, because each ionisation removes a neutral donor and adds an ionised one that can capture. Let the bar contain $A$ acceptors, all charged, and $A+M$ donors. Neutrality leaves $M-N$ neutral donors and $A+N$ ionised ones. Generation needs the first kind and capture the second:
\begin{equation}
g=(a+bN)\left(1-\frac NM\right),\qquad r=cN\left(1+\frac NA\right).
\end{equation}
Define $1/L=1/M+1/A$. At $b=c$ the balance $g=r$ reads
\begin{equation}
\frac{cN_*^2}{L}+\frac{aN_*}{M}=a,
\end{equation}
with one positive root,
\begin{equation}
N_*=\frac{L}{2c}\left[\sqrt{\frac{a^2}{M^2}+\frac{4ac}{L}}-\frac aM\right].
\end{equation}
This root lies below $M$, since the balance requires $aN_*/M<a$.

\textbf{Student.} A finite mean does not yet give a finite plateau.

\textbf{Lecturer.} Use the linear-noise approximation: linearise $r-g$ about $N_*$ and take the noise strength there. The relaxation rate is
\begin{equation}
\frac1{\tau_*}=\left.\frac{d(r-g)}{dN}\right|_{N_*}=\frac{2cN_*}{L}+\frac aM=\frac{a}{N_*}\left(2-\frac{N_*}{M}\right),
\end{equation}
where the last step uses the balance. With $S_N(0)=2(g+r)\tau_*^2$ and $g=r$,
\begin{equation}
\frac{S_N(0)}{N_*^2}=\frac{4(a+cN_*)(1-N_*/M)}{a^2(2-N_*/M)^2}.
\end{equation}
The bracket in the denominator exceeds 1, so the plateau is finite. For a model bar with assumed numbers $M=1200000$ and $A=600000$, keep your $a$ and $c$ and raise $b$ to $c$. Then $N_*/N_0=13.4$, and the relative plateau is $8.80$ ns, above the reading but finite.

\textbf{Student.} If the change in donor occupation matters there, it may have spoiled my inversion here.

\textbf{Lecturer.} Differentiate the full $r-g$ at $N_0$, with your $b$. The slope exceeds $c-b$ by the fraction
\begin{equation}
\frac{2FN_0}{L}-\frac{N_0}{M}<\frac{2FN_0}{L}.
\end{equation}
For the model bar the bound is $1.1$ per cent, less than the $3.2$ per cent error of $f_c$.